# Lorentzian current through two coherently coupled traps at large bias

## Form of the answer from symmetry

An electron enters trap $a$ from a source, crosses coherently to trap $b$, and leaves for a drain. Atomic units are used in the algebra ($\hbar=e=m_e=1$), so rates and energies have one dimension. Let $\Delta=\varepsilon_a-\varepsilon_b$ be the detuning, $t$ the real coupling, $\Gamma_L$ the total filling rate of $a$ and $\Gamma_R$ the emptying rate of $b$. The particle current $J$ must then be $\Gamma_R$ times a function of the ratios $\Delta/\Gamma_R$, $t/\Gamma_R$ and $\Gamma_L/\Gamma_R$. With one electron present, the Hamiltonian is

$$H=\tfrac{\Delta}{2}\big(|a\rangle\langle a|-|b\rangle\langle b|\big)+t\big(|a\rangle\langle b|+|b\rangle\langle a|\big).\tag{1}$$

Two symmetries restrict the function. Changing the sign of the state $|b\rangle$ reverses $t$ and leaves the populations alone, so $J$ is even in $t$. Complex conjugation of the density matrix turns $-i[H,\rho]$ into $-i[-H,\rho^*]$, because $H$ is real. The contacts act through real rates, so conjugation leaves their terms unchanged. The populations are therefore the same for $(\Delta,t)$ and $(-\Delta,-t)$. Together the two statements make $J$ even in $\Delta$.

The detuning acts by rotating the phase of the coherence $\rho_{ab}$. It thus enters the linear steady-state equations in two places, where it couples the real and imaginary parts of $\rho_{ab}$. By Cramer's rule each population is a ratio of polynomials of at most second degree in $\Delta$, and evenness removes the linear terms. For $|\Delta|\to\infty$ the traps decouple and $J\to0$, so the numerator of $J$ has no $\Delta^2$ term. The denominator must have one, or else $J$ would vanish for all $\Delta$. Hence

$$J=\frac{C}{\Delta^2+w^2},\tag{2}$$

a Lorentzian of half width $w$ at half maximum. The rate equations must supply $C$ and $w$.

## Rate equations

The three states are empty, $a$ and $b$, with populations $p_0,p_a,p_b$. Four assumptions define the model.

- Repulsion, both within one trap and between the traps, forbids a second electron.
- The bias is large: source states at $\varepsilon_a$ are full and drain states at $\varepsilon_b$ are empty, so no electron moves backwards through a contact.
- The electrodes have broad spectra and keep no memory, which makes filling and emptying random jumps with constant rates.
- $t$, $\Gamma_L$ and $\Gamma_R$ do not change as $\Delta$ is swept across the line.

Either spin may enter, each at rate $\Gamma_L/2$. Tunnelling conserves spin and the rates do not depend on it, so the equations summed over spin close, with $\Gamma_L$ as the total rate.

The commutator gives the coherent part. With $\rho_{ba}=\rho_{ab}^*$ and $v=\mathrm{Im}\,\rho_{ab}$,

$$-i[H,\rho]_{aa}=-it(\rho_{ba}-\rho_{ab})=-it(-2iv)=-2tv,\tag{3}$$

$$-i[H,\rho]_{bb}=-it(\rho_{ab}-\rho_{ba})=+2tv,\tag{4}$$

$$-i[H,\rho]_{ab}=-i\big[\Delta\,\rho_{ab}+t(p_b-p_a)\big].\tag{5}$$

The flux from $a$ to $b$ is therefore $2tv$.

The contacts add jumps. Emptying makes the population of $b$ decay at $\Gamma_R$, so the amplitude on $b$ decays at $\Gamma_R/2$. The coherence contains one such amplitude and inherits this rate. Filling starts from the empty state and creates population in $a$ without coherence. It is blocked while an electron is present, so $\Gamma_L$ does not damp $\rho_{ab}$. Fluctuations of the detuning that are fast and memoryless may add a pure dephasing rate $\gamma$. The total is

$$G=\tfrac12\Gamma_R+\gamma.\tag{6}$$

The rate equations are

$$\dot p_0=-\Gamma_Lp_0+\Gamma_Rp_b,\qquad \dot p_a=\Gamma_Lp_0-2tv,\qquad \dot p_b=2tv-\Gamma_Rp_b,\tag{7}$$

$$\dot\rho_{ab}=-(G+i\Delta)\rho_{ab}+it(p_a-p_b).\tag{8}$$

The sum of the three equations (7) vanishes, as conservation of probability requires.

## The steady current

Setting (8) to zero and multiplying above and below by $G-i\Delta$ gives

$$\rho_{ab}=\frac{it(p_a-p_b)}{G+i\Delta}=\frac{t(\Delta+iG)}{G^2+\Delta^2}(p_a-p_b).\tag{9}$$

The imaginary part fixes the flux between the traps:

$$2tv=W(p_a-p_b),\qquad W=\frac{2t^2G}{G^2+\Delta^2}.\tag{10}$$

In the steady state the coherent coupling thus acts like a hopping rate $W$, equal in both directions. This equality belongs to elastic transfer and not to thermal equilibrium.

By (7) the same current passes every stage: $J=\Gamma_Lp_0=W(p_a-p_b)=\Gamma_Rp_b$. Therefore

$$p_0=\frac{J}{\Gamma_L},\qquad p_b=\frac{J}{\Gamma_R},\qquad p_a=\frac{J}{W}+\frac{J}{\Gamma_R}.\tag{11}$$

Since $p_0+p_a+p_b=1$,

$$\frac1J=\frac1W+\frac2{\Gamma_R}+\frac1{\Gamma_L}.\tag{12}$$

Here $1/\Gamma_L$ is the mean wait for an electron. The other two terms equal $(p_a+p_b)/J$, the mean time each electron spends in the pair. The term $2/\Gamma_R$ exceeds the bare emptying time $1/\Gamma_R$ because the electron can return from $b$ to $a$.

Inserting $1/W=(G^2+\Delta^2)/(2t^2G)$ and multiplying numerator and denominator of $J$ by $2t^2G$ gives

$$J=\frac{2t^2G}{\Delta^2+w^2},\qquad w^2=G^2+2t^2G\left(\frac2{\Gamma_R}+\frac1{\Gamma_L}\right).\tag{13}$$

Without dephasing $2G=\Gamma_R$, and

$$J=\frac{t^2\Gamma_R}{\Delta^2+\frac14\Gamma_R^2+t^2\left(2+\Gamma_R/\Gamma_L\right)}.\tag{14}$$

This has the form (2). In ordinary units the charge current is $eJ/\hbar$ when $J$ is given as an energy.

## Limits of the line

For weak coupling, $t^2(2+\Gamma_R/\Gamma_L)\ll\Gamma_R^2/4$, the half width is $\Gamma_R/2$, the lifetime broadening of trap $b$. The peak is then $4t^2/\Gamma_R$: faster emptying lowers it, because it damps the coherence that carries the flux.

For strong coupling (12) tends to $1/J=2/\Gamma_R+1/\Gamma_L$ at fixed $\Delta$. The peak no longer grows with $t$, but the width does. If filling is the slowest process, the peak approaches $\Gamma_L$ and the line is broad, because detuning matters little until $W$ has fallen to about $\Gamma_L$.

At resonance and with $\gamma=0$, (12) reads

$$\frac1{J(0)}=\frac{\Gamma_R}{4t^2}+\frac2{\Gamma_R}+\frac1{\Gamma_L}.\tag{15}$$

At fixed $t$ and $\Gamma_L$ its derivative with respect to $\Gamma_R$ vanishes when $1/(4t^2)=2/\Gamma_R^2$, so the largest peak occurs at $\Gamma_R=2\sqrt2\,t$.

Dephasing acts differently at the centre and in the wings. In $1/W=G/(2t^2)+\Delta^2/(2t^2G)$ the first term grows with $G$ and the second falls. At fixed $\Delta$ and fixed contact rates, added dephasing raises the current while $G<|\Delta|$ and lowers it once $G>|\Delta|$. The line stays Lorentzian if $\gamma$ does not depend on $\Delta$.

## What the one-electron condition changes

Let $\mu$ be the source Fermi level, $U$ the repulsion between electrons in the two traps, and $f_1$, $f_2$ the source occupations at $\varepsilon_a$ and $\varepsilon_a+U$. The model above needs $f_1=1$ and $f_2=0$, hence

$$\varepsilon_a<\mu<\varepsilon_a+U,\tag{16}$$

with both distances from $\mu$ much larger than $kT$, the level widths and $t$. The coupling enters because at resonance the one-electron levels lie at $\varepsilon_a\pm t$. Once $t$ exceeds $\mu-\varepsilon_a$ the upper one can no longer be filled, and the strong-coupling limit changes to $1/J=2/\Gamma_R+2/\Gamma_L$. A bias that also brings $\varepsilon_a+U$ below $\mu$ is too large for (14).

For general $f_1,f_2$ a state with both traps filled, of population $p_2$, must be added. Two electrons in the same trap are taken to repel much more strongly and stay excluded. An electron in $a$ has one definite spin and returns to the source at $\Gamma_L/2$ times the fraction of empty states. With $\gamma=0$,

$$\begin{aligned}
\dot p_0&=-\Gamma_Lf_1p_0+\tfrac12\Gamma_L(1-f_1)p_a+\Gamma_Rp_b,\\
\dot p_a&=\Gamma_Lf_1p_0-\tfrac12\Gamma_L(1-f_1)p_a-2tv+\Gamma_Rp_2,\\
\dot p_b&=2tv-(\Gamma_R+\Gamma_Lf_2)p_b+\tfrac12\Gamma_L(1-f_2)p_2,\\
\dot p_2&=\Gamma_Lf_2p_b-\big[\Gamma_R+\tfrac12\Gamma_L(1-f_2)\big]p_2.
\end{aligned}\tag{17}$$

Equation (8) holds with $G=\frac12[\Gamma_R+\frac12\Gamma_L(1-f_1)+\Gamma_Lf_2]$, half the total rate of leaving $a$ and $b$ through the contacts. The current is $J=\Gamma_R(p_b+p_2)$.

The opposite case, spinless electrons with $U=0$ and $f_1=f_2=1$, can be solved by hand. The terms with $1-f$ vanish. Let $n_a=p_a+p_2$ and $n_b=p_b+p_2$. Adding the equations in (17) gives

$$\dot n_a=\Gamma_L(1-n_a)-2tv,\qquad \dot n_b=2tv-\Gamma_Rn_b,\tag{18}$$

since $p_0+p_b=1-n_a$. Now $G'=(\Gamma_L+\Gamma_R)/2$ and $p_a-p_b=n_a-n_b$. With $n_a=1-J/\Gamma_L$, $n_b=J/\Gamma_R$ and $W'=2t^2G'/(G'^2+\Delta^2)$, the relation $J=W'(n_a-n_b)$ becomes

$$\frac1J=\frac1{W'}+\frac1{\Gamma_L}+\frac1{\Gamma_R}.\tag{19}$$

The line is again Lorentzian, with

$$w'^2=\frac{(\Gamma_L+\Gamma_R)^2}{4}+t^2\frac{(\Gamma_L+\Gamma_R)^2}{\Gamma_L\Gamma_R}.\tag{20}$$

The shape does not reveal exclusion. The width does so only if the rates are known independently: its weak-coupling limit is now $(\Gamma_L+\Gamma_R)/2$, because filling is no longer blocked and also damps the coherence.

## Example: a trap pair in a thin gate film

Take a Ga$_2$O$_3$ film of thickness $d=5.4$ nm between metals, at 4 K and a field of 1.0 MV/cm, so that the film voltage is 0.54 V. The traps lie at $x_a=1.2$ nm and $x_b=3.6$ nm from the source, a distance $r=2.4$ nm apart. At resonance both levels are 0.010 eV below $\mu$, and the drain Fermi level is a further 0.53 eV down. The chosen rates are $t=1.0\times10^{-4}$ eV, $\Gamma_L=5.0\times10^{-5}$ eV and $\Gamma_R=2.0\times10^{-4}$ eV, with $\gamma=0$.

From (14), $\Gamma_R^2/4=1.0\times10^{-8}$ eV$^2$ and $t^2(2+4)=6.0\times10^{-8}$ eV$^2$, so

$$w=\sqrt{7.0\times10^{-8}}\ \text{eV}=2.65\times10^{-4}\ \text{eV},\tag{21}$$

$$J(0)=\frac{(1.0\times10^{-8})(2.0\times10^{-4})}{7.0\times10^{-8}}\ \text{eV}=2.86\times10^{-5}\ \text{eV}.\tag{22}$$

Multiplied by $e/\hbar$, the peak current is 6.95 nA. At $\Delta=10^{-3}$ eV it is 0.455 nA. Equation (11), with $W=4t^2/\Gamma_R=2.0\times10^{-4}$ eV, gives $p_0=0.571$, $p_a=0.286$ and $p_b=0.143$. The pair is empty more than half the time, so filling is the longest single stage.

A change $\delta V$ of film voltage shifts the detuning by $(r/d)\,\delta V$ in eV per volt. The half width in voltage is thus $2.646\times10^{-4}\times5.4/2.4$ V $=0.595$ mV. The thermal energy, $3.45\times10^{-4}$ eV, exceeds $w$ and yet does not broaden the line: $w$ measures the alignment of the traps with each other, while the source Fermi edge is 29 thermal energies away.

**Repulsion.** Two metal electrodes screen the traps. With relative permittivity $\epsilon_r=10$, the sum over image charges is

$$U=\frac1{\epsilon_r}\sum_{n=-\infty}^{\infty}\left[\frac1{|r+2nd|}-\frac1{|x_a+x_b+2nd|}\right]=0.0240\ \text{eV}.\tag{23}$$

The second-electron level is then 0.0140 eV above $\mu$, and (16) holds. Solving (17) numerically with Fermi functions at 4 K changes the peak by less than $10^{-9}$ %. Lifetime smearing needs a theory beyond constant rates. The crude replacement $f=\frac12+\pi^{-1}\arctan[2(\mu-\varepsilon)/(\Gamma_L+\Gamma_R)]$ at each level lowers the peak by 0.26 %. Without repulsion such a replacement greatly overstates the loss.

**Order of the rates.** A barrier $B(x)=1.2\ \text{eV}-(0.1\ \text{eV/nm})x$ above $\mu$ and a mass $m=0.3$ give the semiclassical action $A=\int\sqrt{2mB}\,dx$ over each gap. With a rough attempt energy of 1 eV, $t$ is of order $e^{-A}$ and a contact rate of order $e^{-2A}$ eV, doubled for the two spins in filling.

The lattice strongly reduces two of these. If each trap displaces one oscillator with Huang–Rhys factor $S$, the phonon number after a sudden displacement is Poisson distributed with mean $S$. The no-phonon probability is $e^{-S}$ and the amplitude $e^{-S/2}$. Transfer involves two traps, so $t$ carries $e^{-S}$. Filling involves one trap but is a probability, so $\Gamma_L$ carries $e^{-S}$ too, because source electrons 0.010 eV above the level cannot emit a phonon of 0.05 eV. Emptying keeps its phonon channels open and so escapes the factor $e^{-S}$. An electron that gives energy to phonons does meet a higher barrier, which would roughly halve $\Gamma_R$ for $S=3$; this rough estimate leaves that out. For $S=3$ the factor is 0.050, and the estimates are $\Gamma_L\approx7.5\times10^{-5}$, $t\approx6.8\times10^{-5}$ and $\Gamma_R\approx1.6\times10^{-4}$ eV, the order of the chosen values. They leave out a further reduction by acoustic phonons, which depends on the size of the traps. With the deformation potential, density and sound speed used below and hydrogen-like trap states, it multiplies $t$ by roughly 0.7 for a radius of 0.6 nm and 0.3 for a radius of 0.3 nm, and by less for tighter traps.

**Acoustic phonons.** They allow inelastic hopping downhill. The eigenstates of (1) are split by $\Omega=\sqrt{\Delta^2+4t^2}$. A phonon of wave number $q=\Omega/c$ couples to $|a\rangle\langle a|+e^{i\mathbf q\cdot\mathbf r}|b\rangle\langle b|$, whose squared matrix element between them averages over directions to $2(t/\Omega)^2[1-\sin(qr)/(qr)]$. For a deformation potential $D$, density $\varrho$ and volume $V$, the squared coupling per mode is $D^2q/(2\varrho cV)$. Summing over modes with $Vq^2dq/(2\pi^2)$ in the golden rule gives

$$W_{\rm ac}=2\pi\,\frac{D^2q^3}{4\pi^2\varrho c^2}\,\frac{2t^2}{\Omega^2}\left[1-\frac{\sin qr}{qr}\right](n_q+1),\tag{24}$$

where $n_q$ is the thermal phonon number. With $D=7$ eV, $\varrho=5900$ kg/m$^3$ and $c=6500$ m/s, this is 3.7 % of $W$ at $\Delta=10^{-3}$ eV. Emission helps for $\Delta>0$ alone, and its share grows steeply with $\Delta$: by (24) it equals $W$ near $\Delta=2\times10^{-3}$ eV and exceeds it beyond. On that side the line is therefore Lorentzian only within a few half widths of the centre.

**Dephasing and leakage.** A rate $\gamma=1.0\times10^{-4}$ eV in (13) lowers the peak to 6.09 nA and widens the half width to $4.0\times10^{-4}$ eV. For direct tunnelling, each energy $E$ of motion normal to the film (relative to $\mu$) contributes $(m_e/2\pi^2)\,e^{-2A(E)}\min(-E,eV_{\rm film})\,dE$ per unit area, where $A(E)$ is the action across the whole film. Numerical integration gives $1.6\times10^{-8}$ nA through 100 nm$^2$, negligible beside the resonant current.

## The model beside real gate oxides

The permittivity, mass, barrier and phonon values are rough figures for Ga$_2$O$_3$; the trap positions and rates are chosen. Operation at 4 K is far from ordinary device use, and $S=3$ is favourable, since deep oxide traps can relax much more strongly. The current depends very strongly on this assumption. With $S=10$, and with the geometry and $\Gamma_R$ kept unchanged for simplicity, $t$ and $\Gamma_L$ both fall by $e^{-7}$, and (14) gives a peak of $4.0\times10^{-5}$ nA instead of 7 nA. The higher barrier met by electrons that emit phonons would also lower $\Gamma_R$. Since the weak-coupling peak is $4t^2/\Gamma_R$, this could raise the result about tenfold, which still leaves it far below 7 nA.

At 300 K two conditions fail. Thermal smearing of the source alone, from (17) with all rates fixed, lowers the peak by 30 %. Phonons of 0.05 eV are also thermally excited, and transfer can exchange them. If coherence is lost, a rough hopping rate at $\Delta=0$ is $2\pi(te^{S})^2P_0/\omega_0$. Here $te^{S}$ is the coupling without lattice reduction, $\omega_0$ the phonon energy, and $P_0$ the thermal probability that the transfer leaves the phonon number unchanged, computed from displaced oscillator states. Spreading $P_0$ over one phonon energy represents the width of a real phonon band. The result is $6.1\times10^{-6}$ eV, about 30 times below the coherent $W$ at 4 K; a narrow phonon band can double it. The zero-phonon line is weakened but not removed. With thermal phonon number $n=0.169$ its weight is $e^{-2S(2n+1)}=3.3\times10^{-4}$, so its resonant rate $2(te^{S})^2e^{-2S(2n+1)}/G$ is still $2.6\times10^{-5}$ eV for $G=\Gamma_R/2$. Hopping dominates at $\Delta=0$ only when dephasing raises $G$ well above $4\times10^{-4}$ eV. Such hopping depends on $\Delta$ through the phonon probabilities, whose mean energy is $2S\omega_0=0.30$ eV, and not through (10).

A film also holds many pairs with different detunings. If these are spread evenly over a range much wider than $w$, the mean elastic current per pair is proportional to the area of the line,

$$\int_{-\infty}^{\infty}J\,d\Delta=\frac{2\pi t^2G}{w},\tag{25}$$

and no Lorentzian remains in the total. Phonon-assisted transfer adds to this current and, with the values used here, can exceed it when the detunings spread over about $\pm10^{-2}$ eV. The line shape (14) belongs to a single pair at low temperature, on its zero-phonon resonance, with the source Fermi level inside the window (16).
